# Exciton valley depolarisation by exchange and its slowing by momentum scattering

A bright exciton in a two-dimensional semiconductor can sit in valley K or in valley K′. Electron-hole exchange couples the two, with a strength and phase that depend on the exciton's centre-of-mass wavevector \(\mathbf Q=Q(\cos\varphi,\sin\varphi)\). If \(\hbar\Omega\) is the exchange splitting and collisions conserve both valley and energy, the mean valley polarisation \(s\) of excitons with one kinetic energy obeys

\[
\ddot s+\frac{\dot s}{\tau_2}+\Omega^2 s=0,\qquad
\frac1{\tau_2}=\int_{-\pi}^{\pi}W(\theta)\,(1-\cos2\theta)\,d\theta ,
\]

where \(W(\theta)\,d\theta\) is the rate of scattering through an angle near \(\theta\). For \(\Omega\tau_2\ll1\) the polarisation decays at the rate \(\Omega^2\tau_2\), so more frequent scattering preserves it. For \(\Omega\tau_2>1/2\) it oscillates under an envelope that decays at \(1/(2\tau_2)\), and more frequent scattering shortens that envelope.

The exchange comes first. Let \(\tau=\pm1\) label K and K′, with one optically active spin configuration in each valley. In a sample of area \(A\), the exciton state is

\[
|\tau\mathbf Q\rangle=\frac1{\sqrt A}\sum_{\mathbf k}\tilde\Phi(\mathbf k)\,
c^\dagger_{\tau,\mathbf k+\mathbf Q/2}\,v_{\tau,\mathbf k-\mathbf Q/2}|0\rangle ,
\]

where \(|0\rangle\) has full valence bands and \(\tilde\Phi\) is the Fourier transform of the relative wavefunction \(\Phi(\mathbf r)\). Annihilating this pair creates a charge-density wave whose amplitude contains the overlap of the cell-periodic states. To first order in \(\mathbf Q\),

\[
\langle v,\mathbf k-\tfrac{\mathbf Q}2|c,\mathbf k+\tfrac{\mathbf Q}2\rangle
\simeq\tfrac12\mathbf Q\cdot\big(\langle v|\nabla_{\mathbf k}c\rangle-\langle\nabla_{\mathbf k}v|c\rangle\big)
=\mathbf Q\cdot\langle v|\nabla_{\mathbf k}c\rangle .
\]

The zeroth-order term vanishes because the bands are orthogonal, and differentiating \(\langle v|c\rangle=0\) gives the last equality. The vector \(\langle v|\nabla_{\mathbf k}c\rangle\) is the interband dipole length, apart from a factor \(i\). For circular selection rules it is \(b(1,i\tau)\) after a choice of phase for each exciton, and its product with \(\mathbf Q\) is \(bQe^{i\tau\varphi}\).

A two-band Dirac model shows where \(b\) comes from. With

\[
h_\tau=\tfrac12E_g\sigma_z+at\,(\tau k_x\sigma_x+k_y\sigma_y),
\]

where \(E_g\) is the gap and \(at\) the velocity parameter, perturbation theory near \(k=0\) gives the conduction state a valence component \(at(\tau k_x+ik_y)/E_g\). Its gradient is \((at/E_g)(\tau,i)=\tau b(1,i\tau)\), with \(b=at/E_g\). The prefactor \(\tau\) is absorbed into the sign of the K′ exciton.

If \(b\) varies little over the wavevectors in the exciton, it can be taken out of the sum. Since \(\int\tilde\Phi\,d^2k/(2\pi)^2=\Phi(0)\), the density amplitude is \(\sqrt A\,\Phi(0)bQe^{i\tau\varphi}\). In the interaction \((2A)^{-1}\sum_{\mathbf q}V(q)n_{\mathbf q}n_{-\mathbf q}\), the terms \(\mathbf q=\pm\mathbf Q\) contribute equally and cancel the factor \(1/2\). The exchange matrix is therefore

\[
H_{\tau\tau'}=J\,e^{i(\tau'-\tau)\varphi},\qquad J=|\Phi(0)|^2b^2Q^2V(Q),
\]

or, in terms of Pauli matrices acting on the valley,

\[
H=J\,[1+\cos2\varphi\,\sigma_x+\sin2\varphi\,\sigma_y].
\]

The angle doubles because the two dipoles rotate in opposite senses. The eigenvalues are \(2J\), for a dipole along \(\mathbf Q\), and zero, for a dipole across \(\mathbf Q\). A transverse dipole wave carries no charge density and so has no energy of this kind.

The interaction \(V\) is screened by the sheet and by its surroundings of relative permittivity \(\varepsilon\). A sheet charge \(\sigma_Q\) produces a potential \(\phi\), which polarises the sheet. Writing the sheet polarisation as \(-2\varepsilon_0r_0\nabla\phi\) defines the screening length \(r_0\), and the induced charge is \(-2\varepsilon_0r_0Q^2\phi\). Poisson's equation then reads

\[
2\varepsilon_0\varepsilon Q\phi=\sigma_Q-2\varepsilon_0r_0Q^2\phi
\quad\Rightarrow\quad
V(Q)=\frac{e^2}{2\varepsilon_0Q(\varepsilon+r_0Q)} .
\]

Hence \(J\propto Q\) for \(r_0Q\ll\varepsilon\). This instantaneous interaction applies well outside the light cone, where \(Q\) is much larger than the wavevector of light in the surroundings.

The dynamics follow from a density matrix \(\tfrac12(1+\mathbf S\cdot\boldsymbol\sigma)\) for each direction \(\varphi\) on a shell of fixed energy. The unit-matrix part of \(H\) drops out of the commutator. The rest equals \((\hbar/2)\boldsymbol\Omega\cdot\boldsymbol\sigma\), with

\[
\boldsymbol\Omega=\Omega(\cos2\varphi,\sin2\varphi,0),\qquad \hbar\Omega=2J .
\]

Adding collisions that do not act on the valley gives

\[
\frac{\partial\mathbf S(\varphi)}{\partial t}=\boldsymbol\Omega(\varphi)\times\mathbf S(\varphi)
+\int_{-\pi}^{\pi}W(\theta)\,[\mathbf S(\varphi+\theta)-\mathbf S(\varphi)]\,d\theta .
\]

This collision term neglects the exchange splitting in energy conservation and treats the exciton as having a definite kinetic energy between collisions. It requires \(\hbar\Omega\) and the collision broadening \(\hbar\int W(\theta)\,d\theta\) to be small compared with that energy. For isotropic scattering the broadening equals \(\hbar/\tau_2\).

Start with equal polarisation in every direction, and try

\[
\mathbf S=(-T\sin2\varphi,\;T\cos2\varphi,\;s),
\]

with \(s\) and \(T\) independent of \(\varphi\). The \(z\) component of the cross product is \(\Omega T(\cos^22\varphi+\sin^22\varphi)=\Omega T\). Its \(x\) and \(y\) components are \(\Omega s\sin2\varphi\) and \(-\Omega s\cos2\varphi\), and both mean \(\dot T=-\Omega s\). Collisions leave the isotropic \(s\) unchanged. They multiply \(e^{2i\varphi}\) by \(\int W(\theta)(e^{2i\theta}-1)d\theta=-1/\tau_2\), because \(W\) is even. The trial form thus solves the kinetic equation without further approximation:

\[
\dot s=\Omega T,\qquad \dot T=-\Omega s-\frac{T}{\tau_2}.
\]

Differentiating the first equation and substituting the second gives the oscillator equation stated at the start. The time that enters is that of the second angular harmonic, not the momentum relaxation time, which has \(1-\cos\theta\) in its integral. The two agree for isotropic scattering.

Inserting \(s\propto e^{-\lambda t}\) gives \(\lambda^2-\lambda/\tau_2+\Omega^2=0\), so that

\[
\lambda_\pm=\frac{1\pm\sqrt{1-4\Omega^2\tau_2^2}}{2\tau_2},\qquad
\lambda_-=\frac{2\Omega^2\tau_2}{1+\sqrt{1-4\Omega^2\tau_2^2}} .
\]

For \(\Omega\tau_2<1/2\) the second form shows how \(\lambda_-\) depends on scattering: as \(\tau_2\) falls, the numerator falls and the denominator rises, so the slow rate decreases. For \(\Omega\tau_2\ll1\) it tends to \(\Omega^2\tau_2\). In this limit \(T\) quickly settles at \(-\Omega\tau_2s\), the small in-plane component built up during one relaxation time. Precession turns this component into a loss of \(s\) at the rate \(\Omega^2\tau_2\). More frequent scattering randomises the precession axis sooner and leaves less in-plane component to drive the loss.

In the opposite limit, \(\Omega\tau_2\gg1\), the roots are complex and \(s\simeq e^{-t/2\tau_2}\cos\Omega t\). The two regimes can be compared through the last time at which \(|s|\) exceeds \(1/e\). Solving the kinetic equation numerically for 24 directions, with output every \(0.05/\Omega\), gives this time as \(10.0/\Omega\), \(3.35/\Omega\), \(2.10/\Omega\), \(3.85/\Omega\) and \(9.75/\Omega\) for \(\Omega\tau_2=0.1\), 0.3, 0.5, 2 and 5. The shortest such time is not at \(\Omega\tau_2=1/2\). The first negative swing has depth \(e^{-\pi/\sqrt{4\Omega^2\tau_2^2-1}}\), which reaches \(1/e\) only at \(\Omega\tau_2=\tfrac12\sqrt{1+\pi^2}\simeq1.65\), and there the last time jumps upwards. At fixed \(\Omega\), more frequent scattering slows the decay when \(\Omega\tau_2<1/2\) and shortens the envelope when \(\Omega\tau_2>1/2\).

Continuous optical pumping gives a different measure. Suppose excitons are created with polarisation \(P_0\) and live for a time \(\tau_r\). The steady-state equations are

\[
0=\frac{P_0-P}{\tau_r}+\Omega T,\qquad
0=-\Omega P-\frac{T}{\tau'},\qquad
\frac1{\tau'}=\frac1{\tau_2}+\frac1{\tau_r}.
\]

The second gives \(T=-\Omega\tau'P\), and the first then gives

\[
\frac{P}{P_0}=\frac1{1+\Omega^2\tau_r\tau'} .
\]

Shortening \(\tau_2\) at fixed \(\Omega\) and \(\tau_r\) raises this ratio in both regimes. There is no conflict with the shorter envelope at weak scattering: pumping measures a time integral of \(s\), in which the positive and negative half-cycles of a long oscillation largely cancel.

Thermal excitons occupy many energy shells. For a parabolic band of mass \(M\), the density of states is constant in two dimensions, so \(x=E/kT\) has weight \(e^{-x}\) and \(Q=Q_T\sqrt x\), with \(Q_T=\sqrt{2MkT}/\hbar\). Let collisions that exchange energy return excitons to an isotropic thermal distribution in a time \(\tau_E\), conserving the total valley polarisation. They also destroy the in-plane pattern, whose angular average is zero. If \(s_x\) and \(T_x\) refer to one shell and \(\langle\cdot\rangle\) is the thermal average,

\[
\dot s_x=\Omega_xT_x-\frac{s_x-\langle s\rangle}{\tau_E},\qquad
\dot T_x=-\Omega_xs_x-\frac{T_x}{\tau_*},\qquad
\frac1{\tau_*}=\frac1{\tau_2}+\frac1{\tau_E},
\]

with \(\tau_2\) taken independent of energy. When \(\Omega\tau_*\ll1\), \(T_x\simeq-\Omega_x\tau_*s_x\). When the valley decay is also slow compared with \(1/\tau_E\), all shells share nearly the same polarisation, and averaging the first equation gives

\[
\Gamma=\langle\Omega^2\rangle\tau_*,\qquad
\frac{P}{P_0}\simeq\frac1{1+\Gamma\tau_r}.
\]

Temperature enters twice. When \(r_0Q\ll\varepsilon\), \(\Omega\propto Q\) and \(\langle\Omega^2\rangle\propto T\). Warming then slows the relaxation only if \(\tau_*\) falls faster than \(1/T\). When \(r_0Q\) is comparable with \(\varepsilon\), as in the example below, \(\langle\Omega^2\rangle\) rises more slowly than \(T\), and a weaker fall of \(\tau_*\) is enough.

Consider interlayer excitons in a MoSe2/WSe2 bilayer surrounded by hexagonal boron nitride at 50 K. The bilayer is assumed to be lattice-matched, with a stacking that gives in-plane circular dipoles. The parameters are rough round values: \(M=1.1\,m_0\), \(b=0.02\) nm, \(\varepsilon=4.5\), \(r_0=8\) nm, \(\tau_E=3\) ps and \(\tau_r=1000\) ps. The wavefunction is \(\Phi=\sqrt{2/\pi}\,a^{-1}e^{-r/a}\) with radius \(a=2\) nm, so \(|\Phi(0)|^2=2/(\pi a^2)=0.159\ \mathrm{nm^{-2}}\). In this paragraph and below, \(a\) alone denotes this radius.

The thermal energy is \(kT=4.31\) meV, which gives \(Q_T=0.353\ \mathrm{nm^{-1}}\) and \(V(Q_T)=3.50\ \mathrm{eV\,nm^2}\). The exchange splitting at this wavevector is

\[
\hbar\Omega=2(0.159)(0.02)^2(0.353)^2(3.50)\ \mathrm{eV}\simeq0.056\ \mathrm{meV}.
\]

Averaging \(\Omega^2\) over the thermal distribution by quadrature gives \(\Omega_{\rm rms}=0.0779\ \mathrm{ps^{-1}}\). The crossover time \(1/(2\Omega_{\rm rms})\) is 6.4 ps, more than five times the largest \(\tau_*\) considered here. For \(\tau_2=1\) ps, \(\tau_*=0.75\) ps and

\[
\Gamma^{-1}=\frac1{(0.0779\ \mathrm{ps^{-1}})^2(0.75\ \mathrm{ps})}\simeq220\ \mathrm{ps},\qquad
\frac P{P_0}\simeq\frac1{1+1000/220}\simeq0.18 .
\]

With everything else fixed, \(\tau_2=0.5\) ps gives a valley time of 384 ps and \(P/P_0=0.28\), while \(\tau_2=2\) ps gives 137 ps and 0.12. Scattering four times as often lengthens the valley time by a factor of 2.8 rather than four, because \(\tau_E\) is held at 3 ps and \(\tau_*\) changes only from 1.20 to 0.43 ps. Solving the coupled equations for 32 energies gives valley times of 385, 220 and 137 ps, so the shared-polarisation approximation is adequate here.

The energy scales are in the required order. For \(\tau_2=1\) ps and isotropic scattering, \(\hbar\Omega(Q_T)/kT=0.013\) and \(\hbar/(\tau_*kT)=0.20\). The second ratio is only moderately small, so the slowest excitons do not have a well-defined kinetic energy between collisions. For \(\tau_2=0.5\) ps it rises to 0.36, and the result for that time is correspondingly rougher. At an exciton density of \(10^{11}\ \mathrm{cm^{-2}}\), shared equally between the valleys, the occupation at \(Q=0\) is 0.05, and Bose statistics matter little. The fraction inside the light cone is 0.0018 for a photon energy of 1.4 eV, so the instantaneous exchange describes nearly all the excitons.

Real bilayers depart from the model in several ways. The dipole length and the exciton radius are the most sensitive inputs: \(\Gamma\propto(b/a)^4\), so doubling \(b\) at fixed \(a\) shortens the valley time about sixteenfold. This scaling holds for a fixed shape of \(\Phi\). Since \(\Gamma\propto|\Phi(0)|^4\), a wavefunction smoother at the origin than \(e^{-r/a}\) lengthens the valley time; in the monolayer case below, the shape alone changes \(|\Phi(0)|^2\) by a factor of 1.6. If \(b\) varied with wavevector as in the Dirac model, \(b/a=0.01\) would lower \(J\) by 5%. The single-sheet interaction also ignores the layer separation \(d=0.65\) nm, for which \(Q_Td=0.23\). If the transition charge were shared equally and in phase between the layers, a bare Coulomb estimate would multiply \(V\) by \((1+e^{-Q_Td})/2\simeq0.90\), and the valley time would grow by 24% at \(Q_T\), or 28% after the thermal average. Treating the layers as two screening sheets, each with \(r_0/2\), reduces the growth to 15%. The sign depends on the sharing: with the transition charge in one layer only, the same two-sheet model shortens the valley time by about 20%. A moiré potential is more serious. A rough depth of 20 meV is 4.6 times \(kT\). At a long moiré period, such as 20 nm, it tends to trap the excitons, and the plane-wave result could not be used. At a period of a few nanometres they can tunnel readily between the wells, so the depth alone does not decide the matter. The example needs a uniform domain many times wider than the diffusion length, so that most excitons do not reach its edge. For isotropic scattering the diffusion constant \(kT\tau_*/M\) is 5.2 cm²/s, and the square root of its product with the lifetime is 0.72 µm; the root-mean-square displacement in the plane is twice this. Independent random valley flips from other causes are omitted; they would add to \(\Gamma\). Also omitted is any constant coupling of the valleys, such as strain can produce, which collisions do not average out.

An intralayer exciton shows where the precession picture loses its footing. Rough values for monolayer MoSe2 in the same surroundings are \(at=0.3\) eV nm, \(E_g=1.9\) eV, exciton radius 1 nm, \(M=1.3\,m_0\) and \(r_0=4\) nm. They give \(b=0.158\) nm and \(Q_T=0.383\ \mathrm{nm^{-1}}\) at 50 K. The leading formula predicts a splitting of 18 meV, but with \(b\) as large as 0.16 of the radius, the dipole length varies too much over the wavevectors in the exciton to be taken out of the sum. Summing the Dirac overlaps numerically over the exciton wavefunction reduces the splitting to 9 meV, still 2.1 times \(kT\). Both values depend on the assumed form \(e^{-r/a}\). The 1s state of the screened interaction \(V\) with reduced mass \(M/4\) has nearly the same root-mean-square radius but \(|\Phi(0)|^2=0.40\) instead of \(0.64\ \mathrm{nm^{-2}}\). It gives 11 meV from the leading formula and 7.7 meV, or 1.8 times \(kT\), from the Dirac overlaps. States of equal energy on the two exchange branches then have very different wavevectors, and a collision cannot be treated as a change of direction on one common shell. For such excitons the kinetic theory must follow the split branches themselves, and \(\Omega^2\tau_2\) should not be used as a quantitative rate.

Numbers in the example were calculated in double precision.
